# The equivalent sharp edge of a linearly tapered mask absorber: a numerical check

```python
"""
Result under test: a thin-mask edge whose amplitude transmission is
    t(x) = 1 (x<0),  exp(-a x/s) (0<x<s),  T = exp(-a) (x>s)
has the same zeroth moment as a sharp edge between 1 and T placed at
    x0 = s [1/a - 1/(exp(a)-1)],
which is complex for complex a.  A contour of fixed image intensity moves by
    Re(G x0)/Re(G),  G = sum over source points of conj(E)(1-T) dC/dx,
to first order in s, where C is the image of a clear half-plane (x<0) and
E is the image field of a sharp edge at the clear end of the taper.
Symbols: s taper width, a total complex amplitude exponent (two passes),
k vacuum wavenumber, index = 1 - delta + i beta, time factor exp(-i omega t).
Lengths are in nm on the mask unless a label says wafer.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.special import sici

NODES, WEIGHTS = np.polynomial.legendre.leggauss(60)


def gauss(lower, upper):
    half = 0.5 * (upper - lower)
    return lower + half * (NODES + 1), half * WEIGHTS


def edge_position(a, s):
    return s * (1 / a - 1 / (np.exp(a) - 1))


def edge_variance(a, s):
    return s**2 * (1 / a**2 - 1 / (4 * np.sinh(a / 2)**2))


# ---------- example parameters (rough typical values) ----------
wavelength, thickness = 13.5, 60.0
beta, delta = 0.03, 0.05
wall_angle, chief_angle = 85.0, 6.0
na_wafer, reduction = 0.33, 4.0
threshold, sigma = 0.30, 0.6
k = 2 * np.pi / wavelength
q_max = k * na_wafer / reduction
a_ex = 2 * k * thickness * (beta + 1j * delta)
s_ex = thickness / np.tan(np.radians(wall_angle))
T_ex = np.exp(-a_ex)
x0_ex = edge_position(a_ex, s_ex)
var_ex = edge_variance(a_ex, s_ex)

# ---------- moments and transform from the definition ----------
for a in (0.5, 3.0, 1j * np.pi, a_ex, 8 + 3j, 0.1 + 2j * np.pi):
    s = 2.7
    u, wt = gauss(0, s)
    t = np.exp(-a * u / s)
    T = np.exp(-a)
    matched = np.sum(wt * (t - T)) / (1 - T)
    assert abs(matched - edge_position(a, s)) < 1e-9 * (1 + abs(matched))
    weight = (a / s) * t / (1 - T)
    mean = np.sum(wt * weight * u)
    variance = np.sum(wt * weight * (u - mean)**2)
    assert abs(np.sum(wt * weight) - 1) < 1e-9
    assert abs(mean - matched) < 1e-8 * (1 + abs(mean))
    assert abs(variance - edge_variance(a, s)) < 1e-7 * (1 + abs(variance))
    q = 0.8
    transform = np.sum(wt * weight * np.exp(-1j * q * u))
    closed = a * (1 - np.exp(-a - 1j * q * s)) / ((a + 1j * q * s) * (1 - T))
    assert abs(transform - closed) < 1e-8 * (1 + abs(closed))

# limits, with the matched position taken from quadrature
u, wt = gauss(0, 1)
for a, limit, tol in ((0.02 + 0.03j, 0.5 - (0.02 + 0.03j) / 12, 1e-6),
                      (25 + 4j, 1 / (25 + 4j), 1e-8),
                      (1j * np.pi, 0.5 - 1j / np.pi, 1e-10)):
    T = np.exp(-a)
    value = np.sum(wt * (np.exp(-a * u) - T)) / (1 - T)
    assert abs(value - limit) < tol
for a in np.linspace(0.1, 20, 40):
    T = np.exp(-a)
    value = np.sum(wt * (np.exp(-a * u) - T)) / (1 - T)
    assert 0 < value < 0.5

# best real edge: minimise the modulus squared of the moment mismatch
u, wt = gauss(0, s_ex)
taper_integral = np.sum(wt * np.exp(-a_ex * u / s_ex))
best = minimize_scalar(
    lambda X: abs(taper_integral - X - (s_ex - X) * T_ex)**2,
    bounds=(-s_ex, 2 * s_ex), method="bounded", options={"xatol": 1e-9})
assert abs(best.x - x0_ex.real) < 1e-5


# ---------- band-limited imaging ----------
def half_plane(x, order=0, defocus=0.0, source=0.0):
    """Image field of the clear half-plane x<0, or its x-derivative.
    defocus is on the wafer; source is the illumination wavenumber."""
    x = np.asarray(x, dtype=complex)
    z = defocus * reduction**2

    def pupil(q):
        total = q + source
        return (abs(total) < q_max) * np.exp(-1j * z * total**2 / (2 * k))

    q, wq = gauss(0, q_max - abs(source))
    if source != 0:
        q2, w2 = gauss(q_max - abs(source), q_max + abs(source))
        q, wq = np.concatenate([q, q2]), np.concatenate([wq, w2])
    phase = np.exp(1j * x[..., None] * q)
    plus, minus = pupil(q) * phase, pupil(-q) / phase
    if order == 0:
        integral = np.sum(wq * (plus - minus) / q, axis=-1)
        return clear_field(defocus, source) / 2 - integral / (2j * np.pi)
    if order == 1:
        return -np.sum(wq * (plus + minus), axis=-1) / (2 * np.pi)
    return -np.sum(wq * 1j * q * (plus - minus), axis=-1) / (2 * np.pi)


def clear_field(defocus, source):
    return np.exp(-1j * defocus * reduction**2 * source**2 / (2 * k))


def sharp_field(x, a, defocus=0.0, source=0.0):
    T = np.exp(-a)
    return (T * clear_field(defocus, source)
            + (1 - T) * half_plane(x, 0, defocus, source))


def taper_field(x, a, s, defocus=0.0, source=0.0):
    """Direct convolution of the tapered transmission with the point image."""
    x = np.asarray(x, dtype=float)
    u, wu = gauss(0, s)
    point_image = -half_plane(x[..., None] - u, 1, defocus, source)
    ramp = np.sum(wu * np.exp(-a * u / s) * point_image, axis=-1)
    dark = clear_field(defocus, source) - half_plane(x - s, 0, defocus, source)
    return half_plane(x, 0, defocus, source) + ramp + np.exp(-a) * dark


x_test = np.array([-60.0, -10.0, 5.0, 45.0])
assert np.max(abs(half_plane(x_test)
                  - (0.5 - sici(q_max * x_test)[0] / np.pi))) < 1e-10
step = 1e-3
for order in (0, 1):
    slope = (half_plane(x_test + step, order, 50, 0.3 * q_max)
             - half_plane(x_test - step, order, 50, 0.3 * q_max)) / (2 * step)
    assert np.max(abs(slope - half_plane(x_test, order + 1, 50,
                                         0.3 * q_max))) < 1e-8

# leading image error after matching
x_probe, s_small = -30.0, 1.0
shifted = x_probe - edge_position(a_ex, s_small)
for defocus in (0.0, 50.0):
    error = (taper_field(x_probe, a_ex, s_small, defocus)
             - sharp_field(shifted, a_ex, defocus))
    predicted = ((1 - T_ex) * edge_variance(a_ex, s_small) / 2
                 * half_plane(shifted, 2, defocus))
    assert abs(error / predicted - 1) < 0.03

# image errors of candidate sharp edges for the example
x_scan = np.linspace(-150, 150, 301)
exact_image = taper_field(x_scan, a_ex, s_ex)
candidates = (("clear end", 0.0), ("taper middle", s_ex / 2),
              ("Re x0", x0_ex.real), ("complex x0", x0_ex))
image_errors = [np.max(abs(exact_image - sharp_field(x_scan - X, a_ex)))
                for _, X in candidates]
assert image_errors[3] < 0.2 * min(image_errors[:3])


def contour_shifts(a, s, defocus, sources):
    """Shift found by root search on the images, and first-order formula."""
    def sharp_intensity(x):
        return np.mean([abs(sharp_field(x, a, defocus, p))**2
                        for p in sources])

    def taper_intensity(x):
        return np.mean([abs(taper_field(x, a, s, defocus, p))**2
                        for p in sources])

    start = brentq(lambda x: sharp_intensity(x) - threshold, -70, 35,
                   xtol=1e-10)
    end = brentq(lambda x: taper_intensity(x) - threshold, -70, 35,
                 xtol=1e-10)
    G = sum(np.conj(sharp_field(start, a, defocus, p)) * (1 - np.exp(-a))
            * half_plane(start, 1, defocus, p) for p in sources)
    return end - start, (G * edge_position(a, s)).real / G.real


coherent = [0.0]
partial = list(sigma * q_max * (np.arange(8) - 3.5) / 4)
shift_rows = []
for name, sources in (("coherent", coherent), ("partial", partial)):
    for defocus in (-50.0, 0.0, 50.0):
        direct, formula = contour_shifts(a_ex, s_ex, defocus, sources)
        assert abs(direct - formula) < 0.2
        small_direct, small_formula = contour_shifts(
            a_ex, s_ex / 10, defocus, sources)
        assert abs(small_direct - small_formula) < 0.004
        shift_rows.append((name, defocus, direct, formula))

# opaque absorber in focus: the contour moves by Re x0
opaque_direct, _ = contour_shifts(8 + 3j, 1.0, 0.0, coherent)
opaque_x0 = edge_position(8 + 3j, 1.0)
assert abs(opaque_direct - opaque_x0.real) < 1e-3


# ---------- diffraction inside the absorber ----------
def wave_edge(taper, diffraction=True, strength=1.0, steps=120,
              gap=0.0, period=800.0):
    """Complex edge position from the zeroth order of a grating, by split-step
    propagation down and up through the absorber (ideal mirror, normal
    incidence); gap is an extra depth of the mirror below the absorber.
    Diffraction steps use the vacuum wavenumber. With the absorber index inside
    the square root of the axial wavenumber, the real part of the example's
    edge positions (vertical and tapered) rises by about 0.2 nm, while their
    difference changes by less than 0.01 nm."""
    dx = 800.0 / 4096
    count = int(round(period / dx))
    x = (np.arange(count) + 0.5) * dx - period / 2
    half_line = period / 4
    q = 2 * np.pi * np.fft.fftfreq(count, dx)
    axial = np.sqrt(k**2 - q**2 + 0j) - k
    dz = thickness / steps
    half_step = np.exp(0.5j * axial * dz)
    field = np.ones(count, dtype=complex)

    def propagate(f, factor):
        return np.fft.ifft(np.fft.fft(f) * factor) if diffraction else f

    down = thickness - (np.arange(steps) + 0.5) * dz
    for heights in (down, down[::-1]):
        for y in heights:
            wall = half_line - taper * y / thickness
            cover = np.clip((wall - abs(x)) / dx + 0.5, 0, 1)
            field = propagate(field, half_step)
            field = field * np.exp(-strength * k * (beta + 1j * delta)
                                   * dz * cover)
            field = propagate(field, half_step)
        if heights is down and gap > 0:
            field = propagate(field, np.exp(2j * axial * gap))
    T = np.exp(-strength * a_ex)
    total = period * np.mean(field)
    return (total - (period - 2 * half_line) - 2 * half_line * T) / (
        2 * (1 - T))


no_diffraction = wave_edge(s_ex, diffraction=False)
assert abs(no_diffraction - x0_ex) < 0.02
wave_vertical = wave_edge(0.0)
wave_taper = wave_edge(s_ex)
wave_fine = wave_edge(s_ex, steps=240)
assert abs(wave_taper - wave_fine) < 0.05
wave_wide = wave_edge(s_ex, period=1600.0)
gap_depth = 40.0
gap_vertical = wave_edge(0.0, gap=gap_depth)
gap_taper = wave_edge(s_ex, gap=gap_depth)
wave_weak = wave_edge(s_ex, strength=0.01)
assert abs(wave_weak - s_ex / 2) < 0.3

# ---------- other neglected effects ----------
chief = np.radians(chief_angle)
shadow = thickness * np.tan(chief)
x0_oblique = edge_position(a_ex / np.cos(chief), s_ex)
index = 1 - delta + 1j * beta
top_reflection = abs((index - 1) / (index + 1))
x0_84 = edge_position(a_ex, thickness / np.tan(np.radians(wall_angle - 1)))


def show(label, value, unit="nm", digits=3):
    if isinstance(value, (complex, np.complexfloating)):
        text = f"{value.real:.{digits}f} {value.imag:+.{digits}f}i"
    else:
        text = f"{value:.{digits}f}"
    print(f"{label}: {text} {unit}".rstrip())


show("wavelength", wavelength, digits=1)
show("absorber thickness d", thickness, digits=1)
print(f"beta, delta: {beta}, {delta} (dimensionless)")
print(f"wall angle, chief-ray angle: {wall_angle}, {chief_angle} deg")
print(f"wafer NA, reduction: {na_wafer}, {reduction:.0f} (dimensionless)")
show("taper width s", s_ex)
show("wavenumber k", k, "1/nm", 5)
show("pupil limit on mask", q_max, "1/nm", 5)
show("exponent a", a_ex, "(dimensionless)", 4)
show("dark amplitude T", T_ex, "(dimensionless)", 4)
show("dark amplitude modulus |T|", abs(T_ex), "(dimensionless)", 4)
show("dark intensity |T|^2", abs(T_ex)**2, "(dimensionless)", 4)
show("1/a", 1 / a_ex, "(dimensionless)", 4)
show("1/(exp(a)-1)", 1 / (np.exp(a_ex) - 1), "(dimensionless)", 4)
show("x0/s", x0_ex / s_ex, "(dimensionless)", 4)
show("x0 on mask", x0_ex)
show("Re x0 on wafer", x0_ex.real / reduction)
show("taper middle s/2", s_ex / 2)
show("best real edge by minimisation", best.x)
show("x0 for real exponent Re a only", edge_position(a_ex.real, s_ex))
show("x0/s at a=0.1+2 pi i", edge_position(0.1 + 2j * np.pi, 1.0),
     "(dimensionless)")
show("variance v", var_ex, "nm^2")
show("q_max^2 |v|/2", q_max**2 * abs(var_ex) / 2, "(dimensionless)", 5)
for (name, _), value in zip(candidates, image_errors):
    show(f"max image-field error, edge at {name}", value,
         "(clear field = 1)", 5)
print(f"intensity threshold, source sigma: {threshold}, {sigma}")
for name, defocus, direct, formula in shift_rows:
    print(f"{name}, wafer defocus {defocus:+.0f} nm: contour shift "
          f"direct {direct:.3f}, formula {formula:.3f} nm")
show("in-focus coherent shift on wafer", shift_rows[1][2] / reduction)
show("opaque test a=8+3i, s=1 nm: direct shift", opaque_direct, digits=4)
show("opaque test: Re x0", opaque_x0.real, digits=4)
show("wave calculation, diffraction off, taper", no_diffraction)
show("wave calculation, vertical wall", wave_vertical)
show("wave calculation, taper", wave_taper)
show("wave calculation, taper minus vertical", wave_taper - wave_vertical)
show("change on halving depth step", abs(wave_taper - wave_fine), digits=5)
show("change on doubling period", abs(wave_taper - wave_wide), digits=4)
show("rough extra mirror depth", gap_depth, digits=1)
show("with extra depth, vertical wall", gap_vertical)
show("with extra depth, taper minus vertical", gap_taper - gap_vertical)
show("absorber 100 times weaker, wave calculation, taper", wave_weak)
show("shadow length d tan(chief angle)", shadow)
show("x0 with oblique path length", x0_oblique)
show("absorber top reflection amplitude", top_reflection,
     "(dimensionless)", 4)
show("x0 at wall angle one degree smaller", x0_84)
print("all assertions hold")
```

Output:

```
wavelength: 13.5 nm
absorber thickness d: 60.0 nm
beta, delta: 0.03, 0.05 (dimensionless)
wall angle, chief-ray angle: 85.0, 6.0 deg
wafer NA, reduction: 0.33, 4 (dimensionless)
taper width s: 5.249 nm
wavenumber k: 0.46542 1/nm
pupil limit on mask: 0.03840 1/nm
exponent a: 1.6755 +2.7925i (dimensionless)
dark amplitude T: -0.1759 -0.0640i (dimensionless)
dark amplitude modulus |T|: 0.1872 (dimensionless)
dark intensity |T|^2: 0.0350 (dimensionless)
1/a: 0.1580 -0.2633i (dimensionless)
1/(exp(a)-1): -0.1521 -0.0462i (dimensionless)
x0/s: 0.3101 -0.2171i (dimensionless)
x0 on mask: 1.628 -1.140i nm
Re x0 on wafer: 0.407 nm
taper middle s/2: 2.625 nm
best real edge by minimisation: 1.628 nm
x0 for real exponent Re a only: 1.924 nm
x0/s at a=0.1+2 pi i: -9.506 -0.159i (dimensionless)
variance v: 2.390 -1.407i nm^2
q_max^2 |v|/2: 0.00204 (dimensionless)
max image-field error, edge at clear end: 0.02859 (clear field = 1)
max image-field error, edge at taper middle: 0.02179 (clear field = 1)
max image-field error, edge at Re x0: 0.01640 (clear field = 1)
max image-field error, edge at complex x0: 0.00033 (clear field = 1)
intensity threshold, source sigma: 0.3, 0.6
coherent, wafer defocus -50 nm: contour shift direct 2.118, formula 2.102 nm
coherent, wafer defocus +0 nm: contour shift direct 1.756, formula 1.742 nm
coherent, wafer defocus +50 nm: contour shift direct 1.408, formula 1.391 nm
partial, wafer defocus -50 nm: contour shift direct 1.986, formula 1.973 nm
partial, wafer defocus +0 nm: contour shift direct 1.761, formula 1.748 nm
partial, wafer defocus +50 nm: contour shift direct 1.559, formula 1.540 nm
in-focus coherent shift on wafer: 0.439 nm
opaque test a=8+3i, s=1 nm: direct shift: 0.1099 nm
opaque test: Re x0: 0.1099 nm
wave calculation, diffraction off, taper: 1.627 -1.141i nm
wave calculation, vertical wall: 0.386 -5.875i nm
wave calculation, taper: 2.802 -5.741i nm
wave calculation, taper minus vertical: 2.417 +0.135i nm
change on halving depth step: 0.00042 nm
change on doubling period: 0.0001 nm
rough extra mirror depth: 40.0 nm
with extra depth, vertical wall: 0.466 -8.045i nm
with extra depth, taper minus vertical: 2.464 +0.072i nm
absorber 100 times weaker, wave calculation, taper: 2.636 -0.054i nm
shadow length d tan(chief angle): 6.306 nm
x0 with oblique path length: 1.619 -1.144i nm
absorber top reflection amplitude: 0.0299 (dimensionless)
x0 at wall angle one degree smaller: 1.956 -1.369i nm
all assertions hold
```
